# How Deep Is the Lowest of Many Gaussian Defect Energies?

**Question.** An amorphous HfO$_2$ gate film contains tens of thousands of oxygen sites. Each has its own vacancy formation energy, because each has its own surroundings. If these energies follow a Gaussian of mean $\mu$ and width (standard deviation) $s$, how far below $\mu$ should the lowest one lie, and how does that depth grow with the number of sites $N$?

**Answer.** To leading order at large $N$ the depth is $s\sqrt{2\ln N}$. This expression is also an upper bound on the expected depth, and it is approached slowly: for a film of 44 000 sites it is about 10% larger than the true expected depth. The derivation below gives the bound, the limit and the correction that removes most of this error.

## What is being averaged

Write the energies as $E_i=\mu+sZ_i$, where the $Z_i$ are independent standard normal variables, $s>0$ and $N>1$. The average $\langle\cdot\rangle$ runs over many films of $N$ sites each. Since $-Z_i$ has the same distribution as $Z_i$, the lowest $Z_i$ has the distribution of $-M$, where $M=\max_i Z_i$. Hence

$$\langle \min_i E_i\rangle=\mu-sD_N,\qquad D_N=\langle M\rangle .$$

Let $\phi(x)=e^{-x^2/2}/\sqrt{2\pi}$ and $Q(x)=\int_x^\infty\phi(u)\,du$. All $N$ variables lie below $x$ with probability $[1-Q(x)]^N$, so $P(M>x)=1-[1-Q(x)]^N$. The mean of any such variable is the area under $P(M>x)$ on the positive side minus the area under $P(M\le x)$ on the negative side:

$$D_N=\int_0^\infty\left\{1-[1-Q(x)]^N\right\}dx-\int_{-\infty}^0[1-Q(x)]^N\,dx .$$

This is exact for the model and is easily integrated numerically. It does not yet show the scaling.

## An upper bound for every $N$

Take $t>0$. The exponential is convex, so $e^{t\langle M\rangle}\le\langle e^{tM}\rangle$. As $M$ is one of the $Z_i$, $e^{tM}$ is one term of the positive sum $\sum_i e^{tZ_i}$ and cannot exceed it. Completing the square, $tz-z^2/2=t^2/2-(z-t)^2/2$, gives $\langle e^{tZ_i}\rangle=e^{t^2/2}$. Therefore

$$e^{tD_N}\le Ne^{t^2/2}\quad\Rightarrow\quad D_N\le\frac{\ln N}{t}+\frac t2 .$$

The right side is smallest where $-\ln N/t^2+1/2=0$, that is at $t=L$ with

$$L=\sqrt{2\ln N}.$$

There $\ln N/L=L/2$, and the two terms add to $D_N\le L$. Independence was not used, so the bound also holds for correlated sites, provided each energy has the same Gaussian distribution.

## Why the bound becomes the leading term

The tail $Q$ must be bracketed. For $x>0$, the factor $u/x$ is at least 1 when $u\ge x$, and $u\phi(u)=-\phi'(u)$, so

$$Q(x)\le\int_x^\infty\frac ux\,\phi(u)\,du=\frac{\phi(x)}x .$$

In the other direction, integration by parts gives

$$Q(x)=\int_x^\infty\frac1u\,[u\phi(u)]\,du=\frac{\phi(x)}x-\int_x^\infty\frac{\phi(u)}{u^2}\,du\ge\frac{\phi(x)}x-\frac{Q(x)}{x^2}.$$

Collecting the $Q$ terms yields $Q(x)\ge x\phi(x)/(1+x^2)$.

Now split $M=M_+-M_-$ into its positive and negative parts. For any $x>0$, $M_+$ exceeds $x$ whenever $M$ does, so $\langle M_+\rangle\ge xP(M>x)$. Because $1-Q\le e^{-Q}$, this probability is at least $1-e^{-NQ(x)}$. The part $M_-$ differs from zero when all $Z_i$ are negative; it then equals the smallest $|Z_i|$, which is at most $|Z_1|$. The other $N-1$ variables are negative with probability $2^{-(N-1)}$, and $\int_0^\infty u\phi(u)\,du=1/\sqrt{2\pi}$. Thus

$$D_N\ge x\left[1-e^{-NQ(x)}\right]-\frac{2^{-(N-1)}}{\sqrt{2\pi}} .$$

Choose $x=(1-\epsilon)L$ with fixed $0<\epsilon<1$. Then $x^2/2=(1-\epsilon)^2\ln N$, and the lower tail bound gives

$$NQ(x)\ge\frac{x}{1+x^2}\,\frac{N^{1-(1-\epsilon)^2}}{\sqrt{2\pi}} .$$

The power of $N$ is $\epsilon(2-\epsilon)>0$, while the prefactor falls only as $1/\sqrt{\ln N}$. So $NQ(x)\to\infty$, and $D_N/L$ cannot settle below $1-\epsilon$. As $\epsilon$ may be as small as we like and $D_N\le L$, it follows that $D_N/L\to1$.

The physical content is a count: the lowest site sits near the depth at which the expected number of still deeper sites has dropped to about one. The Gaussian tail falls so fast that a huge increase in $N$ buys little extra depth.

## The correction that matters at real sizes

Make the count precise by defining $b$ through $NQ(b)=1$. The two tail bounds give $Q(b)=[\phi(b)/b][1+O(b^{-2})]$, and the logarithm of the definition is

$$\ln N=\frac{b^2}2+\ln b+\frac12\ln(2\pi)+O(b^{-2}).$$

Put $b=L-\delta$. Since $L^2/2=\ln N$, we have $b^2/2=\ln N-L\delta+\delta^2/2$, and

$$L\delta=\ln L+\frac12\ln(2\pi)+\left[\frac{\delta^2}2+\ln\left(1-\frac\delta L\right)+O(L^{-2})\right].$$

To leading order $\delta$ is of size $\ln L/L$, so the bracket vanishes at large $N$. With $\ln L=\frac12\ln(2\ln N)$,

$$\delta\simeq\frac{\ln(2\ln N)+\ln(2\pi)}{2L}=\frac{\ln\ln N+\ln(4\pi)}{2L}.$$

The lowest site fluctuates around this depth. Set $M=b+Y/b$. At fixed $y$,

$$\frac{\phi(b+y/b)}{\phi(b)}=e^{-y-y^2/(2b^2)}\to e^{-y},$$

and the factor $1/x$ in the tail changes by a ratio that tends to 1. So $NQ(b+y/b)\to e^{-y}$, and

$$P(Y\le y)=\left[1-Q(b+y/b)\right]^N\to\exp(-e^{-y}),$$

the Gumbel distribution. With $w=e^{-y}$, its mean is $-\int_0^\infty\ln w\,e^{-w}dw=\gamma\simeq0.577$, Euler's constant, and its variance is $\pi^2/6$.

Convergence of a distribution gives convergence of its mean and variance only if the far tails contribute little. For $y>0$, the tail bounds give $P(Y>y)\le NQ(b+y/b)\le(1+b^{-2})e^{-y}$. For $y=-v$ with $0\le v\le b^2/2$ and $b\ge2$, they give $NQ(b-v/b)\ge\frac12e^{3v/4}$, so $P(Y\le-v)\le\exp(-\frac12e^{3v/4})$. The remaining event, $M<b/2$, has probability at most $\exp(-\frac12e^{3b^2/8})$. This outweighs the growth of the moments, since $\langle M^4\rangle\le\sum_i\langle Z_i^4\rangle=3N$. The mean and variance therefore converge too.

Replacing $\gamma/b$ by $\gamma/L$ costs less than order $1/L$, so

$$D_N\simeq L-\frac{\ln\ln N+\ln(4\pi)}{2L}+\frac{\gamma}{L},\qquad \text{film-to-film spread}\simeq\frac{\pi s}{\sqrt6\,L}.$$

The neglected part of $D_N$ is smaller than order $1/L$. The correction explains the slow approach: relative to $L$, its leading part falls only as $\ln\ln N/(4\ln N)$, and the constant terms still add noticeably to it at real sizes. The exact integral gives $D_N/L=0.872$ at $N=10^3$, $0.925$ at $10^6$ and $0.957$ at $10^{12}$. Even at the purely mathematical size $N=10^{200}$ the ratio is $0.996$.

The opposite limit shows where the estimate is poor. For two sites, $M=\frac12(Z_1+Z_2+|Z_1-Z_2|)$. The difference $Z_1-Z_2$ has standard deviation $\sqrt2$, and the mean absolute value of a standard normal variable is $\sqrt{2/\pi}$. So $D_2=\frac12\sqrt2\sqrt{2/\pi}=1/\sqrt\pi\simeq0.56$, while $L\simeq1.18$ is twice as large.

## A gate film in numbers

Take a film of $20\times20$ nm$^2$ and thickness 2 nm, with 55 oxygen sites per nm$^3$. Then $N=800\times55=44\,000$. For neutral vacancies under oxygen-rich conditions take $\mu=6.0$ eV and $s=0.40$ eV. These are rough typical values. The site density is that of crystalline monoclinic HfO$_2$; a less dense amorphous film, down to 8 g/cm$^3$ (46 sites per nm$^3$), raises the minimum by less than $0.02$ eV. With $\ln N=10.692$,

$$L=\sqrt{21.384}=4.624,\qquad D_N\simeq4.624-\frac{2.370+2.531}{9.249}+\frac{0.577}{4.624}=4.219 .$$

The exact integral gives $4.202$, and direct sampling of 1500 complete films gives $4.202\pm0.007$ (standard error). The depths and lowest energies are:

| Estimate | Depth (eV) | Lowest energy (eV) |
|---|---:|---:|
| Leading, $sL$ | 1.85 | 4.15 |
| Refined | 1.69 | 4.31 |
| Exact integral | 1.68 | 4.32 |

The leading estimate places the lowest site 0.17 eV too low. Individual films scatter about the mean minimum with a standard deviation of 0.11 eV, which the Gumbel estimate reproduces.

Size matters weakly. Differentiating $L^2=2\ln N$ gives $dL/d\ln N=1/L$. At fixed $s$, ten times more sites should therefore lower the minimum by about $s\ln10/L=0.40\times2.303/4.624=0.20$ eV, and the exact integral agrees to that precision. An uncertain film area or site density is thus a minor concern.

The step from a small computed cell to a film is larger. Among 64 independent sites the exact depth is $2.344\,s$, so the expected minimum is $5.06$ eV, which is $0.74$ eV above that of the film. At 800 K, where $k_BT=0.0689$ eV, the Boltzmann factor of this difference is $e^{0.743/0.0689}\simeq5\times10^4$. It compares two sites at the mean minimum energies; it is not an average over films. The ratio of the averaged Boltzmann factors of the lowest site, film to cell, is much smaller, about $6\times10^2$, because rare deep sites dominate both averages. Taking the lowest site of the cell for the lowest site of the film would be a serious error in any quantity governed by the Boltzmann factor of the lowest formation energy.

## What can move the answer

**Shape of the tail.** The estimate extrapolates a Gaussian to more than four widths. Let $g$ be a small skewness, positive when the tail toward low energy is long. Measure each energy downward from the mean, $E=\mu-sX$. With $Z$ standard normal, the variable $X=Z+(g/6)(Z^2-1)$ has mean zero, unit variance to first order in $g$, and third moment $3(g/6)\langle Z^2(Z^2-1)\rangle=g$, because $\langle Z^4\rangle-\langle Z^2\rangle=2$. While the map is increasing over the relevant range, the largest $Z$ becomes the largest $X$, and the depth changes by

$$\Delta D\simeq\frac g6\left(\langle M^2\rangle-1\right).$$

Here $\langle M^2\rangle\simeq4.20^2+(0.113/0.40)^2=17.7$. For $g=0.3$ the depth changes by $0.84\,s$, or $0.33$ eV. A full calculation with shifted gamma distributions of skewness $\pm0.3$ moves the minimum down by $0.34$ eV or up by $0.32$ eV. Yet the skewness measured in 64 Gaussian sites scatters by $0.29$ from sampling alone. A cell of that size cannot reliably reveal an asymmetry of this magnitude. A symmetric change of the tails can matter more. The kurtosis measured in 64 Gaussian sites scatters by $0.54$, and an excess kurtosis of $+0.55$ (Student $t$ distribution) or $-0.55$ (symmetric beta distribution) moves the minimum down or up by about $0.55$ eV.

**Fitted parameters.** If $\mu$ and $s$ are estimated from $n$ independent Gaussian sites, their errors are independent. The mean has variance $s^2/n$. The sample variance has variance $2s^4/(n-1)$, and a small change obeys $\delta(s^2)=2s\,\delta s$, so the fitted width has variance near $s^2/[2(n-1)]$. The predicted minimum then has the standard error

$$s\sqrt{\frac1n+\frac{D_N^2}{2(n-1)}}=0.40\sqrt{\frac1{64}+\frac{17.65}{126}}\simeq0.16\ \text{eV}.$$

Nearly all of it comes from the width, which the extrapolation multiplies by $4.2$. This holds for independent sites only. In a $4\times4\times4$ block with the nearest-neighbour correlation $2/3$ used below, the scatter doubles to $0.32$ eV, the fitted width is about 9% too small, and the predicted minimum lies on average $0.15$ eV above $\mu-sD_N$.

**Correlation.** Neighbouring sites share atoms, so their energies are related. Sampling a periodic lattice of 44 000 sites with nearest-neighbour correlation $2/3$, which dies out within a few sites, gives $D=4.157\pm0.008$. The minimum rises by only about $0.02$ eV; a stronger neighbour correlation of $0.85$ raises it by about $0.08$ eV. Correlation across the whole film acts differently. If the energies are jointly Gaussian and every pair has correlation $\rho\ge0$, write $Z_i=\sqrt\rho\,G+\sqrt{1-\rho}\,Z_i'$ with one common normal variable $G$. The common term averages to zero, and the expected depth is $\sqrt{1-\rho}\,D_N$. Films then differ in their own mean energy, and $s$ must be divided into a part within films and a part between them.

**Temperature.** The lowest site is not the whole thermal population. For one vacancy free to choose its site, with no interactions and equal vibrational entropy at all sites, the lowest site holds on average 46% of the weight at 800 K and 77% at 358 K. The mean vacancy energy lies $0.09$ eV and $0.01$ eV above the minimum, respectively.

## Beside a real film

The chosen thickness and energies are in the regime of hafnia gate dielectrics, but $\mu$ and especially $s$ depend on the structural model and on the density functional. The assumption most in doubt is one Gaussian for all sites: sites at an interface, or with a different number of metal neighbours, may form separate populations. The estimates above give shifts of about $0.3$ eV from skewness and $0.55$ eV from kurtosis for departures that 64 sites cannot resolve; a distinct interface population could move the result further and has not been sized. Vacancy charging is also left out.

The oxygen-rich reference matters for concentration. At 800 K a site at $4.32$ eV has a Boltzmann factor of only about $10^{-27}$, so this model predicts essentially no equilibrium vacancies under those conditions. A reducing electrode lowers the oxygen chemical potential and shifts all neutral formation energies down together. That can change the number of vacancies greatly, but it leaves the depth of the lowest site below the mean unchanged. The numerical output that follows lists the values used here.

## Numbers as computed

```
INPUTS (rough typical values)
film side, thickness: 20 nm, 2 nm
oxygen site density: 55 per nm^3
number of sites N in film: 44000
mean mu, width s: 6.00 eV, 0.40 eV
sites in small computed cell: 64
LIMIT: N, L, exact D, refined D, D/L (dimensionless)
6e+01 2.8841 2.3437 2.3983 0.8127
1e+03 3.7169 3.2414 3.2718 0.8721
1e+06 5.2565 4.8629 4.8758 0.9251
1e+12 7.4338 7.1125 7.1180 0.9568
1e+50 15.1743 14.9715 14.9725 0.9866
1e+200 30.3485 30.2246 30.2248 0.9959
FILM
ln N: 10.6919
L, refined D, exact D: 4.6243, 4.2192, 4.2015
rigorous lower bound on D: 3.6731
sampled D, standard error: 4.2019, 0.0073
number of sampled films: 1500
depth s*L, s*refined D, s*D: 1.850, 1.688, 1.681 eV
lowest energy from L: 4.150 eV
lowest energy from refined D: 4.312 eV
lowest energy from exact D: 4.319 eV
film-to-film spread, exact: 0.113 eV
film-to-film spread, Gumbel estimate: 0.111 eV
SMALL CELL
exact D of cell: 2.3437
expected lowest energy in cell: 5.063 eV
film minimum lies below cell minimum by: 0.743 eV
k_B T at 800 K: 0.06894 eV
Boltzmann factor of that gap: 4.80e+04
NEGLECTED EFFECTS
skewness assumed, noise in 64 sites: 0.30, 0.292
shift of minimum, long low tail: -0.344 eV
shift of minimum, short low tail: +0.321 eV
error from fitted mean and width: 0.156 eV (sampled)
same error from formula: 0.158 eV
neighbour correlation: 0.664
correlated D, standard error: 4.1574, 0.0075
shift of minimum by correlation: +0.018 eV
ten times more sites, exact shift: -0.198 eV
ten times more sites, estimate: -0.199 eV
800 K: mean share of lowest site 0.464, mean energy above it 0.093 eV
358 K: mean share of lowest site 0.766, mean energy above it 0.012 eV
```
